# Bulk Modulus of Hollow Spheres Made of an Incompressible Solid: verification in Python

```python
"""Effective bulk modulus of a hollow-sphere assemblage.

Result under test: K = 4 G (1-p) / (3 p) for an incompressible solid.
G: shear modulus of the solid; p = (pore radius / outer radius)^3: porosity;
Ks: bulk modulus of the solid when it is allowed to be compressible.
Pores carry no change of pressure unless sealed gas is stated.
The outer radius is 1 in the tests. Stresses are in MPa unless labelled.
"""
import numpy as np
from numpy.polynomial.legendre import Legendre, leggauss
from scipy.constants import atm
from scipy.integrate import quad
from scipy.optimize import brentq


def k_incompressible(G, p):
    return 4 * G * (1 - p) / (3 * p)


def k_compressible(G, p, Ks):
    return 1 / (1 / k_incompressible(G, p) + 1 / ((1 - p) * Ks))


def variational_shell(G, p, Ks, degree=20):
    """Minimise elastic energy with u(1)=1 and a free pore wall.
    Returns bulk modulus and wall hoop stress / applied stress."""
    a = p ** (1 / 3)
    half = (1 - a) / 2
    s, weight = leggauss(60)
    r = a + half * (s + 1)
    basis = [Legendre.basis(k) for k in range(1, degree + 1)]

    def strains(points, radii):
        value = np.array([f(points) - 1 for f in basis]).T
        slope = np.array([f.deriv()(points) for f in basis]).T / half
        hoop = value / radii[:, None]
        return slope, hoop

    radial, hoop = strains(s, r)
    measure = weight * half * 4 * np.pi * r**2
    w_volume = np.sqrt(measure * Ks / 2)
    w_shear = np.sqrt(measure * 2 * G / 3)
    matrix = np.vstack([w_volume[:, None] * (radial + 2 * hoop),
                        w_shear[:, None] * (radial - hoop)])
    # The starting field u=r has volume strain 3 and no shear.
    start = np.concatenate([3 * w_volume, 0 * w_shear])
    coeff = np.linalg.lstsq(matrix, -start, rcond=None)[0]
    energy = np.sum((matrix @ coeff + start) ** 2)
    K = energy / (6 * np.pi)
    rad_a, hoop_a = strains(np.array([-1.0]), np.array([a]))
    er = 1 + (rad_a @ coeff)[0]
    et = 1 + (hoop_a @ coeff)[0]
    trace = er + 2 * et
    hoop_stress = Ks * trace + 2 * G * (et - trace / 3)
    return K, hoop_stress / (3 * K)


# Energy minimisation against the closed formulas.
worst_limit = 0.0
for p_test in (0.1, 0.3, 0.6):
    K_num, _ = variational_shell(1.0, p_test, 1e6)
    error = abs(K_num / k_incompressible(1.0, p_test) - 1)
    worst_limit = max(worst_limit, error)
    # Ks/G = 1e6 leaves a real shift of order 1e-5.
    assert error < 1e-4
    for Ks_test in (5 / 3, 20.0, 2000.0):
        K_num, ratio = variational_shell(1.0, p_test, Ks_test)
        assert abs(K_num / k_compressible(1.0, p_test, Ks_test) - 1) < 1e-6
        assert abs(ratio / (1.5 / (1 - p_test)) - 1) < 1e-4


def outside_disturbance(G, p, K_out, G_out):
    """Amplitude C of C/r^2 outside a hollow sphere, far field u=r.
    Shell: u=A/r^2, radial stress=-P-4GA/r^3. Unknowns: A, P, C."""
    matrix = np.array([[-4 * G / p, -1, 0],
                       [1, 0, -1],
                       [-4 * G, -1, 4 * G_out]], dtype=float)
    return np.linalg.solve(matrix, np.array([0, 1, 3 * K_out]))[2]


for G_out in (0.1, 1.0, 7.0):
    K_match = k_incompressible(1.0, 0.3)
    assert abs(outside_disturbance(1.0, 0.3, K_match, G_out)) < 1e-12
    assert abs(outside_disturbance(1.0, 0.3, 1.1 * K_match, G_out)) > 1e-3


def film_trial_modulus(G, p):
    """Uniaxial-strain modulus from the energy of a trial displacement."""
    a = p ** (1 / 3)
    s, ws = leggauss(24)
    mu, wm = leggauss(12)
    radii = a + (1 - a) * (s + 1) / 2
    shear = np.array([-1 / 3, -1 / 3, 2 / 3])

    def displacement(x):
        return x / (3 * np.linalg.norm(x) ** 3) + shear * x

    h = 1e-5
    energy = 0.0
    for r, wr in zip(radii, ws * (1 - a) / 2):
        for m, w in zip(mu, wm):
            x = r * np.array([np.sqrt(1 - m * m), 0, m])
            grad = np.array([(displacement(x + h * d)
                              - displacement(x - h * d)) / (2 * h)
                             for d in np.eye(3)])
            strain = (grad + grad.T) / 2
            assert abs(np.trace(strain)) < 1e-7
            energy += 2 * np.pi * r**2 * wr * w * G * np.sum(strain**2)
    return 2 * energy / (4 * np.pi / 3)


for p_test in (0.15, 0.3, 0.6):
    bound = k_incompressible(1.0, p_test) * (1 + p_test)
    assert abs(film_trial_modulus(1.0, p_test) / bound - 1) < 1e-6


def finite_stress(c, G, p):
    """Neo-Hookean outer radial stress; c is the sphere's volume strain."""
    def integrand(R):
        r3 = R**3 + c
        stretch = r3 ** (1 / 3) / R
        return 2 * G * (stretch**2 - stretch**-4) * R**2 / r3
    return quad(integrand, p ** (1 / 3), 1, epsabs=1e-13, epsrel=1e-11)[0]


def finite_energy(c, G, p):
    def integrand(R):
        stretch = (R**3 + c) ** (1 / 3) / R
        density = G / 2 * (stretch**-4 + 2 * stretch**2 - 3)
        return density * 4 * np.pi * R**2
    return quad(integrand, p ** (1 / 3), 1, epsabs=1e-13, epsrel=1e-11)[0]


step = 1e-4
for c_test in (-0.1, 0.08):
    derivative = (finite_energy(c_test + step, 1.0, 0.3)
                  - finite_energy(c_test - step, 1.0, 0.3)) / (2 * step)
    derivative /= 4 * np.pi / 3
    assert abs(derivative / finite_stress(c_test, 1.0, 0.3) - 1) < 1e-5

# Rough typical inputs for a porous silicone-rubber dielectric film.
G, Ks, p = 0.5, 1000.0, 0.30
load = 0.02
pore_radius_um, thickness_um = 10.0, 500.0
surface_tension = 0.02
T_room, T_hot = 298.0, 358.0
K = k_incompressible(G, p)
K_real = k_compressible(G, p, Ks)
linear_strain = -load / K
finite_strain = brentq(lambda c: finite_stress(c, G, p) + load, -0.1, 0)

# Sealed gas: differentiate the full gas law plus shell response.
P0 = atm / 1e6


def sealed_stress(c):
    gas_pressure = P0 * p / (p + c)
    return finite_stress(c, G, p) - (gas_pressure - P0)


K_sealed_num = (sealed_stress(step) - sealed_stress(-step)) / (2 * step)
K_sealed = K + P0 / p
assert abs(K_sealed_num / K_sealed - 1) < 1e-5
K_small = (finite_stress(step, G, p)
           - finite_stress(-step, G, p)) / (2 * step)
assert abs(K_small / K - 1) < 1e-5

M_high = K * (1 + p)
capillary = 2 * surface_tension / (pore_radius_um * 1e-6) / 1e6
K_hot = K * T_hot / T_room

# Rough typical stiff organosilicate glass, in GPa.
G_glass, nu_glass = 4.0, 0.25
Ks_glass = 2 * G_glass * (1 + nu_glass) / (3 * (1 - 2 * nu_glass))
K_glass_simple = k_incompressible(G_glass, p)
K_glass = k_compressible(G_glass, p, Ks_glass)
K_glass_num, _ = variational_shell(G_glass, p, Ks_glass)
assert abs(K_glass_num / K_glass - 1) < 1e-6

print("INPUTS, silicone film (rough typical values)")
print(f"solid shear modulus G = {G:.2f} MPa")
print(f"solid bulk modulus Ks = {Ks:.0f} MPa")
print(f"porosity p = {p:.2f}")
print(f"applied pressure = {load:.3f} MPa")
print(f"largest pore radius = {pore_radius_um:.0f} um")
print(f"film thickness = {thickness_um:.0f} um")
print(f"surface tension = {surface_tension:.3f} N/m")
print("MAIN RESULTS")
print(f"effective bulk modulus K = {K:.4f} MPa = {K*1e6:.4e} Pa")
print(f"K/G = {K/G:.4f}")
for p_show in (0.1, 0.5):
    print(f"K at p={p_show:.1f}: {k_incompressible(G, p_show):.4f} MPa")
print(f"total volume strain = {100*linear_strain:.3f} %")
print(f"pore volume strain = {100*linear_strain/p:.3f} %")
print(f"wall hoop stress / applied stress = {1.5/(1-p):.4f}")
print(f"wall hoop stress = {-load*1.5/(1-p):.5f} MPa")
print("BONDED FILM")
print(f"uniaxial-strain modulus, lower bound = {K:.4f} MPa")
print(f"uniaxial-strain modulus, upper bound = {M_high:.4f} MPa")
print(f"thinning, smallest = {thickness_um*load/M_high:.3f} um")
print(f"thinning, largest = {thickness_um*load/K:.3f} um")
print("NEGLECTED EFFECTS")
print(f"K with compressible solid = {K_real:.4f} MPa")
print(f"change from solid compressibility = {100*(K_real/K-1):.3f} %")
print(f"initial sealed-air pressure = {P0:.6f} MPa")
print(f"K with sealed air, isothermal = {K_sealed:.4f} MPa")
print(f"change from sealed air = {100*(K_sealed/K-1):.2f} %")
print(f"finite-strain volume strain = {100*finite_strain:.3f} %")
print(f"finite/linear strain change = "
      f"{100*(finite_strain/linear_strain-1):.2f} %")
print(f"capillary pressure = {capillary:.4f} MPa")
print(f"capillary pressure / G = {100*capillary/G:.2f} %")
print(f"temperatures = {T_room:.0f} K and {T_hot:.0f} K")
print(f"hot K, if G is proportional to T = {K_hot:.4f} MPa")
print(f"change from warming = {100*(K_hot/K-1):.1f} %")
print("CONTRAST: stiff organosilicate glass, same porosity")
print(f"glass G = {G_glass:.1f} GPa, Poisson ratio = {nu_glass:.2f}")
print(f"glass solid bulk modulus = {Ks_glass:.3f} GPa")
print(f"incompressible formula = {K_glass_simple:.3f} GPa")
print(f"compressible formula = {K_glass:.3f} GPa")
print(f"overestimate factor = {K_glass_simple/K_glass:.3f}")
print("NUMERICAL CHECK")
print(f"largest relative gap at Ks/G=1e6: {worst_limit:.2e}")
print("OK")
```

Printed output:

```
INPUTS, silicone film (rough typical values)
solid shear modulus G = 0.50 MPa
solid bulk modulus Ks = 1000 MPa
porosity p = 0.30
applied pressure = 0.020 MPa
largest pore radius = 10 um
film thickness = 500 um
surface tension = 0.020 N/m
MAIN RESULTS
effective bulk modulus K = 1.5556 MPa = 1.5556e+06 Pa
K/G = 3.1111
K at p=0.1: 6.0000 MPa
K at p=0.5: 0.6667 MPa
total volume strain = -1.286 %
pore volume strain = -4.286 %
wall hoop stress / applied stress = 2.1429
wall hoop stress = -0.04286 MPa
BONDED FILM
uniaxial-strain modulus, lower bound = 1.5556 MPa
uniaxial-strain modulus, upper bound = 2.0222 MPa
thinning, smallest = 4.945 um
thinning, largest = 6.429 um
NEGLECTED EFFECTS
K with compressible solid = 1.5521 MPa
change from solid compressibility = -0.222 %
initial sealed-air pressure = 0.101325 MPa
K with sealed air, isothermal = 1.8933 MPa
change from sealed air = 21.71 %
finite-strain volume strain = -1.224 %
finite/linear strain change = -4.83 %
capillary pressure = 0.0040 MPa
capillary pressure / G = 0.80 %
temperatures = 298 K and 358 K
hot K, if G is proportional to T = 1.8688 MPa
change from warming = 20.1 %
CONTRAST: stiff organosilicate glass, same porosity
glass G = 4.0 GPa, Poisson ratio = 0.25
glass solid bulk modulus = 6.667 GPa
incompressible formula = 12.444 GPa
compressible formula = 3.394 GPa
overestimate factor = 3.667
NUMERICAL CHECK
largest relative gap at Ks/G=1e6: 1.33e-05
OK
```
